\section*{Low-energy scattering by a hard disc in a two-dimensional channel}

\section{Definitions and conventions}

An electron of isotropic effective mass $m$ occupies one subband of a channel. Energy is measured from the subband floor, so the motion in the plane obeys
\begin{equation}
-\frac{\hbar^2}{2m}\nabla^2\psi+V(\mathbf r)\psi=E\psi,\qquad E=\frac{\hbar^2k^2}{2m}.
\end{equation}
A neutral defect of radius $a$ is centred at the origin. Far from it,
\begin{equation}
\psi\simeq e^{ikx}+f(\theta)\frac{e^{ikr}}{\sqrt r}.
\label{asym}
\end{equation}
The incident current per unit length is $\hbar k/m$. The scattered current through the arc $r\,d\theta$ is $(\hbar k/m)|f|^2d\theta$. Their ratio, integrated over angle, is the cross-section length. Weighting by the fractional loss of forward momentum gives the transport length:
\begin{equation}
\lambda=\int_0^{2\pi}|f|^2d\theta,\qquad
\lambda_{\rm tr}=\int_0^{2\pi}(1-\cos\theta)|f|^2d\theta .
\end{equation}
$J_m$ and $N_m$ are the Bessel and Neumann functions, $H_m=J_m+iN_m$, and $\gamma$ is Euler's constant. Two abbreviations recur:
\begin{equation}
L=\ln\frac{ka}{2}+\gamma,\qquad u=\frac{mV_0a^2}{\hbar^2},
\end{equation}
where $V_0$ is the height of a finite disc. The hard disc is the limit $V_0\to\infty$.

\section{Angular waves}

The plane wave is $e^{ikx}=\sum_m i^mJ_m(kr)e^{im\theta}$, summed over all integers. Outside a circular defect each radial part is a combination of $J_m$ and $N_m$, written with a phase shift:
\begin{equation}
\psi=\sum_m i^me^{i\delta_m}\left[\cos\delta_m J_m-\sin\delta_m N_m\right]e^{im\theta}.
\end{equation}
Substituting $N_m=-i(H_m-J_m)$ turns the radial part into
\begin{equation}
e^{i\delta_m}\left[e^{-i\delta_m}J_m+i\sin\delta_mH_m\right]
=J_m+ie^{i\delta_m}\sin\delta_m\,H_m .
\end{equation}
The first term rebuilds the plane wave and the second is outgoing. At large distance $H_m\simeq\sqrt{2/(\pi kr)}\,e^{i(kr-m\pi/2-\pi/4)}$. The factor $e^{-im\pi/2}$ cancels $i^m$, and $ie^{-i\pi/4}=e^{i\pi/4}$, so
\begin{equation}
f(\theta)=\sqrt{\frac{2}{\pi k}}\,e^{i\pi/4}\sum_m c_me^{im\theta},\qquad c_m=e^{i\delta_m}\sin\delta_m .
\end{equation}
Orthogonality of the angular functions gives a factor $2\pi$:
\begin{equation}
\lambda=\frac4k\sum_m\sin^2\delta_m .
\label{sum}
\end{equation}
For the transport length, $\cos\theta$ couples neighbouring orders:
\begin{equation}
\lambda_{\rm tr}=\frac4k\sum_m\left[|c_m|^2-\mathrm{Re}\,c_m^*c_{m+1}\right]
=\frac2k\sum_m|c_m-c_{m+1}|^2 .
\end{equation}
Since $c_m=(e^{2i\delta_m}-1)/2i$, the modulus of the difference is $|\sin(\delta_m-\delta_{m+1})|$, and
\begin{equation}
\lambda_{\rm tr}=\frac2k\sum_m\sin^2(\delta_m-\delta_{m+1}).
\label{tr}
\end{equation}

\section{The hard disc at low energy}

The wave vanishes at $r=a$ in every order, so $\tan\delta_m=J_m(ka)/N_m(ka)$. Set $x=ka\ll1$. For $m=0$,
\begin{equation}
J_0=1-\frac{x^2}{4}+\dots,\qquad
N_0=\frac2\pi\left[LJ_0+\frac{x^2}{4}+\dots\right],
\end{equation}
and division gives
\begin{equation}
\frac\pi2\cot\delta_0=L+\frac{x^2}{4}+\dots .
\label{cot}
\end{equation}
For $m\ge1$, $J_m\simeq(x/2)^m/m!$ and $N_m\simeq-(m-1)!\,(2/x)^m/\pi$, hence
\begin{equation}
\tan\delta_{\pm m}\simeq-\frac{\pi}{m!(m-1)!}\left(\frac x2\right)^{2m},\qquad \delta_{\pm1}\simeq-\frac{\pi x^2}{4}.
\end{equation}
These waves add $8\delta_1^2\simeq\pi^2x^4/2$ to $k\lambda$ at leading order, and the next terms are of order $x^6\ln x$. The $m=0$ wave therefore dominates. With $\sin^2\delta_0=1/(1+\cot^2\delta_0)$ and $\cot\delta_0\simeq2L/\pi$,
\begin{equation}
\boxed{\;\lambda\simeq\frac{\pi^2}{k\left[L^2+\pi^2/4\right]}\;}
\label{main}
\end{equation}
To display the energy, write $L=\ln(k/k_a)$ with $k_a=2e^{-\gamma}/a$. Then $L=\frac12\ln(E/E_a)$, and
\begin{equation}
\lambda\simeq\frac{4\pi^2}{k\left[\ln^2(E/E_a)+\pi^2\right]},\qquad
E_a=\frac{2\hbar^2e^{-2\gamma}}{ma^2}.
\end{equation}

As $E\to0$ the length $\lambda$ grows, because $1/k$ rises faster than the logarithm squared. The product $k\lambda$, which fixes the collision rate, falls to zero as $\pi^2/L^2$. The factor $1/k$ is kinematic and appears in Born theory as well. The question is whether Born theory can supply the logarithm in $k\lambda$.

\section{What first Born theory gives}

The wave equation is $(\nabla^2+k^2)\psi=(2m/\hbar^2)V\psi$. Near the origin $-\frac i4H_0(kr)$ behaves as $(\ln r)/2\pi$, whose Laplacian is a unit delta function. It is therefore the outgoing Green function, and
\begin{equation}
\psi(\mathbf r)=e^{ikx}-\frac{im}{2\hbar^2}\int H_0(k|\mathbf r-\mathbf r'|)V(\mathbf r')\psi(\mathbf r')\,d^2r' .
\end{equation}
First Born theory replaces $\psi$ under the integral by $e^{ikx'}$. At large $r$ use $|\mathbf r-\mathbf r'|\simeq r-\hat{\mathbf r}\cdot\mathbf r'$ in the phase. Then
\begin{equation}
f_B=-\frac{m\,e^{i\pi/4}}{\hbar^2\sqrt{2\pi k}}\,\tilde V(\mathbf q),\qquad
\tilde V(\mathbf q)=\int V e^{-i\mathbf q\cdot\mathbf r}d^2r,
\end{equation}
with $q=2k\sin(\theta/2)$, and
\begin{equation}
k\lambda_B=\frac{m^2}{2\pi\hbar^4}\int_0^{2\pi}|\tilde V(\mathbf q)|^2d\theta .
\label{born}
\end{equation}
For a disc of height $V_0$, expand the exponential. The linear term vanishes by symmetry, and $\int x^2d^2r=\pi a^4/4$, so
\begin{equation}
\tilde V=\pi a^2V_0\left[1-\frac{q^2a^2}{8}+\dots\right].
\end{equation}
Squaring gives $1-q^2a^2/4$, and the angular mean of $q^2=2k^2(1-\cos\theta)$ is $2k^2$. Therefore
\begin{equation}
k\lambda_B=\pi^2u^2\left[1-\frac{(ka)^2}{2}+\dots\right].
\label{borndisc}
\end{equation}
This tends to a constant, with no logarithm. Letting $V_0\to\infty$ makes it diverge, so a hard disc has no finite first Born term.

Another potential of finite range does not help. Let $V$ be real, integrable, of finite range and independent of energy. Then $\tilde V$ has a convergent power series in the components of $\mathbf q$, and $|\tilde V(\mathbf q)|^2=\tilde V(\mathbf q)\tilde V(-\mathbf q)$ is even in $\mathbf q$. Equation (\ref{born}) is then a power series in $k^2$. If $\tilde V(0)\ne0$ it starts with a constant; if $\tilde V(0)=0$ it vanishes at least as fast as $k^2$. Neither matches $1/L^2$, which vanishes more slowly than any positive power of $k$. Some condition on the tail is needed, though not a strictly finite range: a Gaussian tail, or one falling as $r^{-3}$, still gives a constant or a power of $k$. An integrable tail proportional to $-1/[r^2\ln^2(r/a)]$, balanced by a core of equal and opposite integral, has $\tilde V\propto1/|\ln qa|$ at small $q$ and gives $k\lambda_B\propto1/L^2$ already at first order.

\section{Where the logarithm enters}

Keep $V_0$ finite and match the $m=0$ wave. For $k\ll\kappa_0=\sqrt{2mV_0}/\hbar$ the inner solution is $I_0(\kappa_0r)$, with $I_0$ the modified Bessel function and $I_0'=I_1$. Its logarithmic slope at the edge is
\begin{equation}
g=\left.\frac{r\psi'}{\psi}\right|_a=\kappa_0a\,\frac{I_1(\kappa_0a)}{I_0(\kappa_0a)} .
\end{equation}
Outside, $\psi\propto J_0-TN_0$ with $T=\tan\delta_0$. At low energy the edge value is $1-(2/\pi)TL$ and $r\psi'$ is $-(2/\pi)T$. Matching requires
\begin{equation}
-\frac2\pi T=g\left[1-\frac2\pi TL\right]
\quad\Rightarrow\quad
T=-\frac\pi2\,\frac{g}{1-gL}.
\label{T}
\end{equation}
To expand in $V_0$, use $I_1(s)/I_0(s)=\frac s2(1-\frac{s^2}{8}+\dots)$ with $s^2=2u$. This gives $g=u-u^2/4+\dots$, and
\begin{equation}
T=-\frac\pi2\left[u+u^2\left(L-\frac14\right)+\dots\right].
\label{series}
\end{equation}
The first term reproduces the Born constant, since $4T^2=\pi^2u^2$. The logarithm appears at second order.

The Born integral itself confirms this. With $U=2mV/\hbar^2$, the standing-wave radial equation is
\begin{equation}
\phi(r)=J_0(kr)+\frac\pi2\int_0^\infty J_0(kr_<)N_0(kr_>)U(r')\phi(r')r'dr',
\end{equation}
where $r_<$ and $r_>$ are the smaller and larger of $r,r'$. The factor $\pi/2$ follows from the Wronskian $J_0N_0'-J_0'N_0=2/(\pi z)$. Reading off the coefficient of $N_0$ outside gives $T=-\frac\pi2\int J_0U\phi\,r\,dr$. Insert the first correction to $\phi$, with $J_0\to1$, $N_0(kr_>)\to\frac2\pi[L+\ln(r_>/a)]$ and $U=2u/a^2$:
\begin{equation}
T_2=-\frac\pi2\,\frac{4u^2}{a^4}\int_0^a\!\!\int_0^a\left[L+\ln\frac{r_>}{a}\right]r\,r'\,dr\,dr' .
\end{equation}
The integral of $rr'$ is $a^4/4$. Under this weight $t=r_>/a$ has density $4t^3$, so the mean of $\ln t$ is $\int_0^14t^3\ln t\,dt=-\frac14$. This is the second term of (\ref{series}). The scattering amplitude contains $c_0=T/(1-iT)=T+iT^2+\dots$, so the same logarithm stands in its second-order part.

The logarithm comes from the Green function: in two dimensions a slow wave scattered at one point of the disc reaches another with an amplitude that grows as $|\ln ka|$.

\section{Weak and strong discs}

Expanding (\ref{T}) in powers of $gL$ gives a geometric series, which converges for $|gL|<1$. At low enough energy $|L|$ exceeds $1/g$, however weak the disc. The closed form stays valid there and can be written
\begin{equation}
\frac\pi2\cot\delta_0=L-\frac1g=\ln\frac{ka_{\rm eff}}{2}+\gamma,\qquad a_{\rm eff}=a\,e^{-1/g}.
\label{aeff}
\end{equation}
Comparison with (\ref{cot}) shows that at low energy a finite repulsive disc acts as a hard disc of smaller radius. For a weak disc $a_{\rm eff}\sim ae^{-1/u}$ up to a constant factor, which has no power series about $u=0$. For a strong disc $g\to\infty$ and $a_{\rm eff}\to a$, which recovers (\ref{main}).

Take $u=0.1$, for which $g=0.0976$. At $ka=10^{-3}$, $L=-7.02$ and $L-1/g=-17.27$, so $k\lambda=\pi^2/(17.27^2+2.47)=0.0328$. The Born value is $\pi^2u^2=0.0987$, and the ratio is $0.33$. Matching all waves numerically gives ratios $0.61$, $0.33$, $0.17$ and $0.07$ at $ka=10^{-1}$, $10^{-3}$, $10^{-6}$ and $10^{-12}$. A small $u$ alone does not secure Born theory; $u|L|$ must be small too.

\section{Scattering lengths in a model channel}

Take round parameters in the rough regime of a GaAs quantum well: $m=0.07\,m_e$ and $a=5$ nm. The defect is a column of barrier alloy crossing the whole well. At $E=1$ meV, $k=0.0429$ nm$^{-1}$ and $ka=0.214$. Then $L=-1.656$ and
\begin{equation}
\lambda\simeq\frac{9.870}{0.0429\,(2.743+2.467)}\ \text{nm}=44.2\ \text{nm}.
\end{equation}
Summing (\ref{sum}) and (\ref{tr}) over all contributing waves gives the last three columns.

\begin{center}
\begin{tabular}{cccccc}
$E$ (meV) & $ka$ & law (nm) & $\lambda$ (nm) & $\lambda_{\rm tr}$ (nm) & $k\lambda$\\
0.1 & 0.068 & 70.4 & 70.4 & 69.5 & 0.95\\
0.3 & 0.117 & 55.6 & 55.7 & 54.0 & 1.31\\
1.0 & 0.214 & 44.2 & 44.7 & 41.4 & 1.92\\
3.0 & 0.371 & 36.0 & 37.7 & 32.3 & 2.80
\end{tabular}
\end{center}

At 3 meV the law lies 5\% below the full sum. At 1 meV $\lambda$ is 4.5 times the disc diameter. The transport length is smaller than $\lambda$ because $\delta_{\pm1}$ has the same sign as $\delta_0$, which reduces the differences in (\ref{tr}).

For comparison, give the column a wall of $V_0=0.25$ eV and keep the channel mass inside. Then $u=5.74$, and first Born theory predicts $k\lambda_B\to\pi^2u^2=325$. One angular wave can contribute at most 4, by (\ref{sum}), so this value is impossible where $m=0$ dominates.

\section{Mobility and the real channel}

For independent defects of areal density $N_d$, $1/\tau=N_dv\lambda_{\rm tr}$ with $v=\hbar k/m$, hence
\begin{equation}
\frac{e\tau}{m}=\frac{e}{\hbar N_d\,k\lambda_{\rm tr}} .
\end{equation}
In a non-degenerate gas the drift response is $\mu=(e/k_BT)\langle v_x^2\tau\rangle$. The angular mean of $v_x^2$ is $E/m$ and the density of states is constant, so
\begin{equation}
\mu=\frac{e}{m}\,\frac{\int_0^\infty E\,\tau\,e^{-E/k_BT}dE}{(k_BT)^2}.
\end{equation}
With $N_d=10^9$ cm$^{-2}$ and the full sum (\ref{tr}), quadrature gives $9.9\times10^5$, $8.2\times10^5$ and $6.8\times10^5$ cm$^2$/Vs at 5, 10 and 20 K, for defect scattering alone. Using (\ref{main}) in place of $\lambda_{\rm tr}$ gives values lower by 5, 7 and 9\%. First Born theory for a disc of this radius, with its nearly constant $k\lambda_B$, would instead make this mobility rise slightly with temperature. Both results leave out collisions between electrons. If these were much more frequent than collisions with defects, $1/\tau$ would be averaged in place of $\tau$, with the same weight, and the three mobilities above would fall by about 5\%. This case is the likely one here. At the electron density assumed below and at 10 K, the unscreened Coulomb transport length of about 400 nm, taken with the relative speed of two electrons, makes collisions between electrons ten to twenty times as frequent as collisions with defects. This is an estimate of size only. The length exceeds the electron spacing of 316 nm, so the collisions are not well separated binary events, and the Coulomb energy $e^2\sqrt{\pi n}/(4\pi\epsilon_0\epsilon_r)$ for $\epsilon_r=13$ is $0.7\,k_BT$ at 10 K and $1.4\,k_BT$ at 5 K, so the gas is not ideal.

The model assumes a very dilute channel, with an electron density of $10^9$ cm$^{-2}$. At 10 K the gas is then non-degenerate: $\pi\hbar^2n/(mk_BT)=0.04$. An infinite well 10 nm wide puts the second subband 161 meV higher. Barriers of 0.25 eV with a mass of $0.09\,m_e$ reduce this gap to about 88 meV, still far above $k_BT=0.86$ meV. The mean free path at $E=k_BT$ is 2.3 $\mu$m and the defect spacing $N_d^{-1/2}$ is 316 nm, both well above $\lambda$. The electron wavelength at this energy, 158 nm, is only half the defect spacing, so treating the defects as independent rests on $k$ times the free path being large, 93 at 10 K and 56 at 5 K. The low-field mobility requires fields far below 3.7 V/cm, at which an electron gains $k_BT$ in one free path. Elastic collisions with defects do not remove this energy, so it builds up over many free paths until phonons carry it away.

Other assumptions cost more. With the 0.25 eV wall and a mass of $0.09\,m_e$ inside it, matching $\psi'/m$ at the edge gives $a_{\rm eff}=3.4$ nm and raises the 10 K mobility by 24\%. Screening is left out. Its long-wavelength wavevector is $q_s=e^2n/(2\epsilon_0\epsilon_rk_BT)=0.0081$ nm$^{-1}$ for $\epsilon_r=13$, a length $1/q_s$ of 124 nm. This is shorter than the electron spacing $n^{-1/2}$ of 316 nm, and the defect is not weak, so linear screening theory gives no reliable correction here. Denser channels screen more strongly, so these numbers should not be carried over to them.

Phonons are left out as well. For acoustic phonons with a deformation potential of 7 eV, a mass density of 5300 kg/m$^3$ and a sound speed of 5200 m/s, classical equipartition in the infinite 10 nm well gives a mobility of $2.5\times10^6$ cm$^2$/Vs at 10 K. This is about three times the defect value. With the 0.25 eV barriers the subband function is wider and the value rises by 35\%, to $3.4\times10^6$ cm$^2$/Vs. Equipartition overstates the rate, because phonons with a wavelength near the well width carry about $2.5\,k_BT$ and a typical electron cannot emit them. Scattering through a deformation potential of 7 eV would therefore add somewhat less than a third to the defect rate. The rate goes as the square of this constant, and larger values are also in use for GaAs heterostructures; with 12 eV the equipartition mobility is $8.7\times10^5$ cm$^2$/Vs in the infinite well, close to the defect value, and $1.2\times10^6$ cm$^2$/Vs with the 0.25 eV barriers. GaAs is also piezoelectric, and this second coupling favours the small wavevectors of a cold, dilute gas. With $h_{14}$ between $1.2$ and $1.45\times10^9$ V/m, a transverse sound speed of 3000 m/s, equipartition and no screening, it alone gives a mobility between $1.5$ and $1.0\times10^6$ cm$^2$/Vs at 10 K in the infinite well, and about 4\% more with the finite barriers. Both phonon couplings together, in equipartition, bring the total mobility to roughly half the defect value for 7 eV and to between a third and about two fifths for 12 eV, depending on $h_{14}$ and on the barriers. Both phonon rates grow with temperature, so they too make the mobility fall as the channel warms, and a measured fall is not by itself a sign of the logarithm.

Neutrality matters most. A bare unit charge has Coulomb phase shifts $\arg\Gamma(|m|+\frac12+i\eta)$, with $\eta=me^2/(4\pi\epsilon_0\epsilon_r\hbar^2k)$. Summed in (\ref{tr}), they give $\lambda_{\rm tr}=404$ nm at $E=k_BT$, against 43 nm for the neutral disc. This holds for a point charge in a plane of zero thickness. For a charge at the centre of the 10 nm well the repulsive value stays at 404 nm and the attractive one falls to about 370 nm for infinite barriers and to about 360 nm for barriers of 0.25 eV. A charged column, or charged impurities of similar density in the channel, would therefore hide the logarithmic law.

Numerical values quoted here were computed with a short program.
